# Matrix elements between nonorthogonal Slater determinants by singular value pairing: a program that tests the result

```python
"""Matrix elements between nonorthogonal determinants by SVD pairing.
Tests: (A) paired formulas for m = 0..4 zero singular values against explicitly
antisymmetrized N-electron tensors, plus cofactors, the Slater-Condon limit and
small singular values; (B) LiF/STO-3G elements against full-CI vectors in pyscf."""
import itertools, math
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, fci
from pyscf.fci import cistring, direct_spin1, spin_op

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
det, svd = np.linalg.det, np.linalg.svd

def paired(bra, ket, ov, h, eri, tol=1e-8):
    """Case formulas. bra, ket: one coefficient block per spin; eri = (mn|ls)."""
    red, W, P, sv = 1.0, [], [], []
    for k, (A, B) in enumerate(zip(bra, ket)):
        U, s, Vh = svd(A.conj().T @ ov @ B)
        At, Bt, keep = A @ U, B @ Vh.conj().T, s > tol
        red = red * det(U) * det(Vh) * np.prod(s[keep])
        W.append((Bt[:, keep] / s[keep]) @ At[:, keep].conj().T)
        for z in np.where(~keep)[0]:
            blocks = [np.zeros(ov.shape, dtype=At.dtype) for _ in bra]
            blocks[k] = np.outer(Bt[:, z], At[:, z].conj())
            P.append(blocks)
        sv.append(s)
    one = lambda X: np.trace(h @ sum(X))
    def G(X, Y):
        val = np.einsum('mnls,nm,sl->', eri, sum(X), sum(Y))
        return val - sum(np.einsum('mnls,sm,nl->', eri, x, y) for x, y in zip(X, Y))
    m = len(P)
    if m == 0:   el = (red, red * one(W), 0.5 * red * G(W, W))
    elif m == 1: el = (0.0, red * one(P[0]), red * G(P[0], W))
    elif m == 2: el = (0.0, 0.0, red * G(P[0], P[1]))
    else:        el = (0.0, 0.0, 0.0)
    return np.array(el), m, red, sv

# ---------- Part A: random complex model, orthonormal one-particle basis ----------
rng = np.random.default_rng(7)
N, M = 4, 8
rc = lambda *sh: rng.normal(size=sh) + 1j * rng.normal(size=sh)
unitary = lambda n: np.linalg.qr(rc(n, n))[0]
h = rc(M, M); h = h + h.conj().T
g = rc(M, M, M, M); g = g + g.transpose(1, 0, 3, 2)      # <pq|rs> = <qp|sr>
g = g + g.transpose(2, 3, 0, 1).conj()                   # Hermitian
gchem, I8 = g.transpose(0, 2, 1, 3), np.eye(M)

def tensor(C):
    """Determinant from its definition: the explicit N! sum."""
    psi = np.zeros((M,) * N, complex)
    for p in itertools.permutations(range(N)):
        inv = sum(p[i] > p[j] for i in range(N) for j in range(i + 1, N))
        psi += (-1) ** inv * np.einsum('a,b,c,d->abcd', *[C[:, k] for k in p])
    return psi / math.sqrt(math.factorial(N))

def brute(A, B):
    a, b = tensor(A), tensor(B)
    hb = sum(np.moveaxis(np.tensordot(h, b, axes=(1, k)), 0, k) for k in range(N))
    gb = sum(np.moveaxis(np.tensordot(g, b, axes=([2, 3], [i, j])), [0, 1], [i, j])
             for i in range(N) for j in range(i + 1, N))
    scale = np.linalg.norm(a) * np.array([np.linalg.norm(x) for x in (b, hb, gb)])
    return np.array([np.vdot(a, x) for x in (b, hb, gb)]), scale

def master(A, B):
    """Division-free formulas; also returns the SVD form of adj(S)."""
    U, s, Vh = svd(A.conj().T @ B)
    eta, At, Bt = det(U) * det(Vh), A @ U, B @ Vh.conj().T
    rest = lambda *o: np.prod(np.delete(s, list(o)))
    e1 = sum(At[:, i].conj() @ h @ Bt[:, i] * rest(i) for i in range(N))
    gas = g - g.transpose(0, 1, 3, 2)
    e2 = sum(np.einsum('pqrs,p,q,r,s->', gas, At[:, i].conj(), At[:, j].conj(),
                       Bt[:, i], Bt[:, j]) * rest(i, j)
             for i in range(N) for j in range(i + 1, N))
    adj = eta * Vh.conj().T @ np.diag([rest(i) for i in range(N)]) @ U.conj().T
    return eta * np.array([np.prod(s), e1, e2]), adj

print("A. random model N=4, M=8: |element|/scale (S,h,g), max rel. error")
Q = unitary(M)
for m0 in range(5):
    A = Q[:, :N] @ rc(N, N)
    B = np.hstack([rc(M, N - m0), Q[:, N:N + m0]]) @ rc(N, N)
    ref, sc = brute(A, B)
    el, m, _, _ = paired([A], [B], I8, h, gchem)
    ms, adj = master(A, B)
    err = max(np.max(abs(el - ref) / sc), np.max(abs(ms - ref) / sc))
    assert m == m0 and err < 1e-11
    for body in range(3):      # a k-body element vanishes for m > k; for m <= k it is nonzero in this random model
        assert (abs(ref[body]) / sc[body] > 1e-6) == (m0 <= body)
    S = A.conj().T @ B
    cof = np.array([[(-1) ** (i + j) * det(np.delete(np.delete(S, i, 0), j, 1))
                     for j in range(N)] for i in range(N)])
    assert np.max(abs(cof.T - adj)) < 1e-11 * np.linalg.norm(S, 2) ** 3
    assert abs(np.sum(A.conj().T @ h @ B * cof) - ref[1]) < 1e-11 * sc[1]
    print(f" m={m0}: " + " ".join(f"{x:.1e}" for x in abs(ref) / sc) + f"  err {err:.0e}")
X = rc(N, N)                   # |aX| = det(X)|a|
tA, tAX = tensor(A), tensor(A @ X)
assert np.linalg.norm(tAX - det(X) * tA) < 1e-12 * np.linalg.norm(tAX) * 10
# Slater-Condon limit: <0123|g|1045> = -<23||45>
el, m, _, _ = paired([I8[:, [0, 1, 2, 3]]], [I8[:, [1, 0, 4, 5]]], I8, h, gchem)
assert m == 2 and abs(el[2] + g[2, 3, 4, 5] - g[2, 3, 5, 4]) < 1e-12
# small singular value eps: s = (0.9, 0.7, 0.5, eps)
U1, U2, dropped = unitary(N), unitary(N), {}
for eps in (1e-4, 1e-6, 1e-12):
    s = np.array([0.9, 0.7, 0.5, eps])
    A = Q[:, :N] @ U1
    B = (Q[:, :N] * s + Q[:, N:] * np.sqrt(1 - s ** 2)) @ U2
    ref, sc = brute(A, B)
    e_master = abs(master(A, B)[0][2] - ref[2])
    dropped[eps] = abs(paired([A], [B], I8, h, gchem, tol=1e-2)[0][2] - ref[2])
    e_div = abs(paired([A], [B], I8, h, gchem, tol=0.0)[0][2] - ref[2])
    assert e_master < 1e-12 * sc[2]
    print(f" eps={eps:.0e}: g error master {e_master:.0e}, as zero "
          f"{dropped[eps]:.2e}, dividing {e_div:.0e}")
assert abs(dropped[1e-4] / dropped[1e-6] / 100 - 1) < 1e-4

# ---------- Part B: LiF, STO-3G ----------
R = 1.56
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom=[('Li', (0, 0, 0)), ('F', (0, 0, R / ANG))], unit='Bohr',
            basis='sto-3g', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12
e_rhf = mf.kernel(); assert mf.converged
ov, hc, eri = mol.intor('int1e_ovlp'), mf.get_hcore(), mol.intor('int2e')
zao, enuc, C = mol.intor('int1e_r')[2], mol.energy_nuc(), mf.mo_coeff
nao, ne = mol.nao, (6, 6)
ao = {l[1] + l[2] + l[3]: np.eye(nao)[:, i]
      for i, l in enumerate(mol.ao_labels(fmt=False))}
ao['vir'] = C[:, 6:] @ C[:, 6:].T @ ov @ ao['Li2pz']     # orthogonal to RHF occupied

def orbs(names):
    Y = np.array([ao[n] for n in names.split()]).T
    w, v = np.linalg.eigh(Y.T @ ov @ Y)
    return Y @ (v / np.sqrt(w)) @ v.T                    # Loewdin, normalizes determinant

core = 'Li1s F1s F2s '
cov_li, cov_f = orbs(core + 'F2px F2py Li2s'), orbs(core + 'F2px F2py F2pz')
D = [[C[:, :6], C[:, :6]], [cov_li, cov_f], [cov_f, cov_li],
     [orbs(core + 'F2px F2py vir'), cov_f],
     [orbs(core + 'F2px F2py Li2px'), orbs(core + 'F2py F2pz Li2s')],
     [orbs('Li1s F1s F2px Li2px F2py Li2py'), orbs(core + 'F2pz F2px Li2px')]]

# independent road: expand in the full-CI space by minors, let pyscf apply operators
occ = [[p for p in range(nao) if (int(t) >> p) & 1]
       for t in cistring.make_strings(range(nao), 6)]
minors = lambda Y: np.array([det((C.T @ ov @ Y)[o, :]) for o in occ])
vec = [np.outer(minors(a), minors(b)) for a, b in D]
hmo, zmo = C.T @ hc @ C, C.T @ zao @ C
gmo = np.einsum('mnls,mp,nq,lr,st->pqrt', eri, C, C, C, C, optimize=True)
g2 = direct_spin1.absorb_h1e(np.zeros_like(hmo), gmo, nao, ne, 0.5)
hv = [direct_spin1.contract_1e(hmo, v, nao, ne) for v in vec]
gv = [direct_spin1.contract_2e(g2, v, nao, ne) for v in vec]
n = len(D); Smat = np.zeros((n, n)); Hmat = np.zeros((n, n)); worst = 0.0
for i in range(n):
    for j in range(n):
        el = paired(D[i], D[j], ov, hc, eri)[0]
        ref = np.array([np.vdot(vec[i], x) for x in (vec[j], hv[j], gv[j])])
        worst = max(worst, np.max(abs(el - ref)))
        Smat[i, j], Hmat[i, j] = el[0], el[1] + el[2] + enuc * el[0]
assert worst < 1e-9 and abs(Hmat[0, 0] - e_rhf) < 1e-9
print(f"1 hartree = {EV:.6f} eV; 1 bohr = {ANG:.6f} angstrom")
print(f"B. LiF STO-3G: R = {R} angstrom = {R/ANG:.6f} bohr, N = 12, M = {nao}")
print(f" E_nuc = {enuc:.6f} hartree; E_RHF = {e_rhf:.6f} hartree = {e_rhf*EV:.3f} eV")
print(f" full-CI dimension {vec[0].size}; max deviation of 36 pairs {worst:.0e} hartree")
for j, m0 in ((1, 0), (3, 1), (4, 2), (5, 3)):
    el, m, red, sv = paired(D[0], D[j], ov, hc, eri)
    assert m == m0 and (m0 == 3 or abs(Hmat[0, j]) > 1e-6)
    print(f"<D0|.|D{j}>: m = {m}, |reduced overlap| = {abs(red):.6f}")
    print("  s alpha: " + " ".join(f"{x:.5f}" for x in sv[0]))
    print("  s beta : " + " ".join(f"{x:.5f}" for x in sv[1]))
    print(f"  S = {el[0]:.6f}, h = {el[1]:.6f}, g = {el[2]:.6f} hartree")
    print(f"  h/|Sred| = {el[1]/abs(red):.6f}, g/|Sred| = {el[2]/abs(red):.6f} hartree")
    print(f"  H = {Hmat[0, j]:.6f} hartree = {Hmat[0, j]*EV:.4f} eV")
zel = paired(D[0], D[3], ov, zao, eri)[0][1]
assert abs(zel - np.vdot(vec[0], direct_spin1.contract_1e(zmo, vec[3], nao, ne))) < 1e-10
assert abs(zel - paired(D[0], D[3], ov, zao - 2.0 * ov, eri)[0][1]) < 1e-10
print(f"<D0|sum z|D3> = {zel:.6f} bohr = {zel*ANG:.6f} angstrom")

S3, H3 = Smat[:3, :3], Hmat[:3, :3]
w, c = eigh(H3, S3); c0 = c[:, 0] * np.sign(c[0, 0])
psi = sum(c0[k] * vec[k] for k in range(3))
ray = np.vdot(psi, sum(c0[k] * (hv[k] + gv[k]) for k in range(3))) / np.vdot(psi, psi) + enuc
s2 = spin_op.spin_square0(psi / np.linalg.norm(psi), nao, ne)[0]
solver = direct_spin1.FCI(mol); solver.conv_tol = 1e-10
e_fci = solver.kernel(hmo, gmo, nao, ne, ecore=enuc)[0]
assert abs(ray - w[0]) < 1e-9 and abs(s2) < 1e-8
assert e_fci - 1e-8 < w[0] < e_rhf + 1e-10
print("NOCI over D0,D1,D2: rows of S | rows of H - E_RHF*S in eV")
for k in range(3):
    print("  " + " ".join(f"{x:9.6f}" for x in S3[k]) + " | "
          + " ".join(f"{x:8.4f}" for x in (H3 - e_rhf * S3)[k] * EV))
print(f" E(D1) = E(D2) = {H3[1, 1]:.6f} hartree")
print(" roots (hartree): " + " ".join(f"{x:.6f}" for x in w))
print(" roots - E_RHF (eV): " + " ".join(f"{(x - e_rhf)*EV:.4f}" for x in w))
print(" ground coefficients: " + " ".join(f"{x:.6f}" for x in c0))
print(" Chirgwin-Coulson weights: " + " ".join(f"{x:.6f}" for x in c0 * (S3 @ c0)))
print(f" <S^2> = {abs(s2):.1e}")
print(f" E_FCI = {e_fci:.6f} hartree; E_FCI - E_RHF = {(e_fci - e_rhf)*EV:.4f} eV")
print(f" fraction of correlation energy in NOCI = {(w[0]-e_rhf)/(e_fci-e_rhf):.4f}")
print(f"counts: 12! = {math.factorial(12)}, (12!)^2 = {float(math.factorial(12))**2:.3e}")
print(f" (6!)^2 = {math.factorial(6)**2}, N^3 = {12**3}, N*M^2 = {12*nao**2}, M^4 = {nao**4}")
print(f" log10(100!) = {math.lgamma(101)/math.log(10):.2f}; 100^3 = {100**3}")
print(f" determinants for 4 and 20 singlet pairs: {2**4}, {2**20}")
print("ALL CHECKS PASSED")
```

Output:

```
A. random model N=4, M=8: |element|/scale (S,h,g), max rel. error
 m=0: 1.4e-01 4.6e-02 9.5e-02  err 9e-16
 m=1: 5.1e-17 8.8e-03 1.2e-01  err 7e-16
 m=2: 3.9e-17 6.5e-17 4.7e-02  err 1e-16
 m=3: 1.7e-17 2.3e-17 5.6e-17  err 8e-17
 m=4: 9.7e-18 6.1e-18 2.7e-17  err 3e-17
 eps=1e-04: g error master 3e-14, as zero 4.94e-04, dividing 8e-12
 eps=1e-06: g error master 4e-15, as zero 4.94e-06, dividing 3e-09
 eps=1e-12: g error master 5e-15, as zero 4.95e-12, dividing 3e-03
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom
B. LiF STO-3G: R = 1.56 angstrom = 2.947973 bohr, N = 12, M = 10
 E_nuc = 9.158836 hartree; E_RHF = -105.362921 hartree = -2867.071 eV
 full-CI dimension 44100; max deviation of 36 pairs 1e-12 hartree
<D0|.|D1>: m = 0, |reduced overlap| = 0.194929
  s alpha: 1.00000 1.00000 0.99890 0.95190 0.95190 0.24411
  s beta : 1.00000 1.00000 0.99964 0.97399 0.95190 0.95190
  S = -0.194929, h = 32.619432, g = -10.268991 hartree
  h/|Sred| = 167.340093, g/|Sred| = -52.680682 hartree
  H = 20.565118 hartree = 559.6054 eV
<D0|.|D3>: m = 1, |reduced overlap| = 0.798322
  s alpha: 1.00000 1.00000 0.99866 0.95190 0.95190 0.00000
  s beta : 1.00000 1.00000 0.99964 0.97399 0.95190 0.95190
  S = 0.000000, h = -0.616275, g = 0.653222 hartree
  h/|Sred| = -0.771962, g/|Sred| = 0.818243 hartree
  H = 0.036947 hartree = 1.0054 eV
<D0|.|D4>: m = 2, |reduced overlap| = 0.892252
  s alpha: 1.00000 1.00000 0.99964 0.99824 0.95190 0.00000
  s beta : 1.00000 1.00000 1.00000 0.98680 0.95190 0.00000
  S = 0.000000, h = 0.000000, g = -0.005904 hartree
  h/|Sred| = 0.000000, g/|Sred| = -0.006617 hartree
  H = -0.005904 hartree = -0.1607 eV
<D0|.|D5>: m = 3, |reduced overlap| = 0.973198
  s alpha: 1.00000 1.00000 0.99998 0.99957 0.00000 0.00000
  s beta : 1.00000 1.00000 1.00000 0.99964 0.97399 0.00000
  S = 0.000000, h = 0.000000, g = 0.000000 hartree
  h/|Sred| = 0.000000, g/|Sred| = 0.000000 hartree
  H = 0.000000 hartree = 0.0000 eV
<D0|sum z|D3> = 0.184755 bohr = 0.097768 angstrom
NOCI over D0,D1,D2: rows of S | rows of H - E_RHF*S in eV
   1.000000 -0.194929 -0.194929 |   0.0000   0.7302   0.7302
  -0.194929  1.000000  0.008652 |   0.7302   3.4725  -0.1413
  -0.194929  0.008652  1.000000 |   0.7302  -0.1413   3.4725
 E(D1) = E(D2) = -105.235310 hartree
 roots (hartree): -105.372384 -105.228960 -105.199767
 roots - E_RHF (eV): -0.2575 3.6453 4.4396
 ground coefficients: 0.905368 -0.171435 -0.171435
 Chirgwin-Coulson weights: 0.880201 0.059899 0.059899
 <S^2> = 4.8e-27
 E_FCI = -105.434958 hartree; E_FCI - E_RHF = -1.9602 eV
 fraction of correlation energy in NOCI = 0.1314
counts: 12! = 479001600, (12!)^2 = 2.294e+17
 (6!)^2 = 518400, N^3 = 1728, N*M^2 = 1200, M^4 = 10000
 log10(100!) = 157.97; 100^3 = 1000000
 determinants for 4 and 20 singlet pairs: 16, 1048576
ALL CHECKS PASSED
```
